**Student:** A negative trion in CdTe consists of two electrons and a hole. How does its binding energy respond when the screening or a mass changes?

**Lecturer:** Take a model with isotropic parabolic bands, assumed masses $m_e=0.1\,m_0$ and $m_h=0.4\,m_0$ ($m_0$ is the free-electron mass), singlet electrons, and the static dielectric constant $\varepsilon=10.2$ (compiled value, Rakita 2019). Remove the centre of mass and let $x_i$ point from the hole to electron $i$. With $\mu=m_em_h/(m_e+m_h)$, measure lengths in $4\pi\varepsilon_0\varepsilon\hbar^2/(\mu e^2)$ and energies in $E_*=\mu e^4/(4\pi\varepsilon_0\varepsilon\hbar)^2=20.9$ meV:

$$H=-\nabla^TL\nabla-\frac1{|x_1|}-\frac1{|x_2|}+\frac1{|x_1-x_2|},\qquad L=\frac12\begin{pmatrix}1&\lambda\\ \lambda&1\end{pmatrix},\qquad \lambda=\frac{\mu}{m_h}.$$

The exciton lies at $-1/2$, so the trion energy $E(\lambda)$ gives the binding energy $W=E_*(-1/2-E)$. Scale alone predicts $W\propto\mu/\varepsilon^2$: weaker screening or a heavier particle strengthens the binding.

**Student:** That ignores the mass polarisation, $-\lambda\nabla_1\cdot\nabla_2$.

**Lecturer:** Then include it. Use $\phi_A=\exp(-x^TAx)$ in $n=2$ relative vectors, with $A$ and $B$ real, symmetric and positive definite, and $C=A+B$. The product $\phi_A\phi_B$ is a Gaussian with covariance $C^{-1}/2$ in each Cartesian direction. Integration by parts turns the kinetic operator into $4x^TALBx$, and $w^Tx$ is an isotropic Gaussian vector with variance $w^TC^{-1}w/2$ per component. Hence

$$S=\langle\phi_A|\phi_B\rangle=\left(\frac{\pi^n}{\det C}\right)^{3/2},$$

$$\langle\phi_A|-\nabla^TL\nabla|\phi_B\rangle=6\,\mathrm{Tr}(ALBC^{-1})\,S,$$

$$\langle\phi_A|\frac1{|w^Tx|}|\phi_B\rangle=\frac{2S}{\sqrt{\pi\,w^TC^{-1}w}},$$

where $w^T=(1,0)$, $(0,1)$ or $(1,-1)$. One normalised Gaussian has kinetic energy $\tfrac32(A_{11}+A_{22})+3\lambda A_{12}$.

**Student:** Positive $A_{12}$ favours electrons on opposite sides and lowers their repulsion. So raising $\lambda$ at fixed $E_*$ must weaken the binding.

**Lecturer:** But the term $3\lambda A_{12}$ itself favours negative $A_{12}$, so the two effects compete. We can still get a bound, because $H$ is linear in $\lambda$. Freeze the ground state at the initial $\lambda_0$, in scaled coordinates, and use it as a trial function. The variational principle gives

$$W\ge E_*\left[-\tfrac12-E(\lambda_0)-p\,(\lambda-\lambda_0)\right],$$

with $E_*$ taken at the new parameters. Here $p=\langle-\nabla_1\cdot\nabla_2\rangle=dE/d\lambda$ at $\lambda_0$, by the Hellmann–Feynman theorem. The same argument holds within a fixed basis.

**Student:** You still need the sign of $p$.

**Lecturer:** Choose $A_{11}=4^k\alpha$, $A_{22}=4^l\alpha$ and $A_{12}=\pm t\sqrt{A_{11}A_{22}}$, with integers $0\le k\le l\le6$ and assumed $\alpha=0.01$, $t=0.1$. Symmetrise these 56 functions under electron exchange and solve $\det(\mathbf H-E\mathbf S)=0$ with their Hamiltonian and overlap matrices. At $\lambda_0=0.20$ the lowest root is $E=-0.5207$. Thus $W=0.43$ meV, a lower bound on the model's binding energy. The slope is $p=0.017$, positive as you expected.

In this basis, $W$ changes by the following percentages:

| Change | $\lambda$ | Scale alone | Frozen state | Rediagonalised |
|---|---|---|---|---|
| $\varepsilon\to7.2$ (high-frequency value, same compilation) | 0.200 | +100.7 | +100.7 | +100.7 |
| $m_h$ doubled | 0.111 | +11.1 | +19.2 | +21.1 |
| $m_e$ doubled | 0.333 | +66.7 | +48.5 | +54.7 |
| $m_h$ quartered | 0.500 | -37.5 | -52.8 | -41.3 |

**Student:** Why does one doubling beat the scale estimate while the other falls short?

**Lecturer:** Screening leaves $\lambda$ unchanged, so its three entries agree. A heavier hole lowers $\lambda$, and with $p>0$ the bound guarantees extra binding. Doubling $m_e$ raises $\lambda$ to 0.333, where the rediagonalised $E$ is higher than at $\lambda_0$, so part of the gain is lost.

**Student:** And why does the frozen state miss most in the last row?

**Lecturer:** It keeps the initial slope over the longest step in $\lambda$. By $\lambda=1/2$ the slope has reversed to $dE/d\lambda=-0.0086$, so the frozen state overstates the loss of binding.